# Threshold shift from fixed charge at any depth in a gate dielectric: test program

```python
"""Threshold shift of a thin-channel transistor from fixed dielectric charge.

Result under test:  dV_T = - integral of rho(x) s(x) dx,
                    s(x) = integral from 0 to x of dx'/eps(x').
x: distance from the gate (gate at 0, channel at t); rho: fixed charge density;
eps: permittivity; V_T: gate voltage at which the channel density equals n_T.
The reference values come from a nonlinear Poisson solution on a grid and a
root search for V_T; neither uses the shift formula.
"""
import numpy as np
from scipy.constants import e, k, hbar, m_e, epsilon_0
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

NM = 1e-9
PER_CM2 = 1e4                      # 1 cm^-2 expressed in m^-2
thickness = 10 * NM
cells = 400
h = thickness / cells
x_nodes = np.linspace(0, thickness, cells + 1)
eps_r = 10.0
uniform = np.full(cells, eps_r)    # relative permittivity of each cell
temperature = 300.0
v_thermal = k * temperature / e
mass_ratio, degeneracy = 0.5, 4    # degeneracy counts spin and valleys
band_offset = 0.5                  # band edge above Fermi level at phi = 0, V
density_scale = (degeneracy * mass_ratio * m_e * k * temperature
                 / (2 * np.pi * hbar**2))
n_threshold = 1e11 * PER_CM2
sigma = e * 1e12 * PER_CM2         # added charge per area, C/m^2
back_eps_r, back_thickness = 4.0, 100 * NM
c_back = back_eps_r * epsilon_0 / back_thickness
c_ox = eps_r * epsilon_0 / thickness
no_charge = np.zeros(cells + 1)


def channel_density(phi):
    """Electron density and its derivative with channel potential."""
    u = (phi - band_offset) / v_thermal
    return (density_scale * np.logaddexp(0, u),
            density_scale * expit(u) / v_thermal)


def solve_device(v_gate, charge, eps_cells=uniform, cb=c_back, vb=0.0):
    """Potential at all nodes and channel density, by Newton iteration."""
    c = epsilon_0 * eps_cells / h
    diagonal = c.copy()
    diagonal[:-1] += c[1:]
    diagonal[-1] += cb
    source = charge[1:].copy()
    source[0] += c[0] * v_gate
    source[-1] += cb * vb
    phi_channel = band_offset
    for _ in range(100):
        n, slope = channel_density(phi_channel)
        band = np.zeros((3, cells))
        band[0, 1:] = -c[1:]
        band[1] = diagonal
        band[2, :-1] = -c[1:]
        band[1, -1] += e * slope
        right = source.copy()
        right[-1] -= e * (n - slope * phi_channel)
        phi = solve_banded((1, 1), band, right)
        step = abs(phi[-1] - phi_channel)
        phi_channel = phi[-1]
        if step < 1e-10:
            break
    else:
        raise RuntimeError("Newton iteration did not converge")
    return np.concatenate(([v_gate], phi)), channel_density(phi_channel)[0]


def threshold(charge, n_target=n_threshold, **device):
    def mismatch(v_gate):
        return np.log(solve_device(v_gate, charge, **device)[1] / n_target)
    return brentq(mismatch, -6, 6, xtol=1e-12)


def sheet(x, amount=sigma):
    charge = np.zeros(cells + 1)
    charge[int(round(x / h))] = amount
    return charge


def clamped_channel_share(x, eps_cells=uniform):
    """Fraction of the image charge on the channel side, both ends at 0 V."""
    c = epsilon_0 * eps_cells / h
    band = np.zeros((3, cells - 1))
    band[0, 1:] = -c[1:-1]
    band[1] = c[:-1] + c[1:]
    band[2, :-1] = -c[1:-1]
    phi = solve_banded((1, 1), band, sheet(x)[1:-1])
    return c[-1] * phi[-1] / sigma


print("dielectric thickness: %.1f nm, relative permittivity: %.1f"
      % (thickness / NM, eps_r))
print("dielectric capacitance C_ox: %.4f uF/cm^2" % (c_ox * 100))
print("back dielectric: %.0f nm, relative permittivity %.1f, back gate 0 V"
      % (back_thickness / NM, back_eps_r))
print("temperature: %.0f K, mass: %.2f m_e, degeneracy: %d"
      % (temperature, mass_ratio, degeneracy))
print("band edge above Fermi level at zero potential: %.2f eV" % band_offset)
print("threshold density n_T: %.2e cm^-2" % (n_threshold / PER_CM2))
print("added charge: %.2e elementary charges per cm^2 = %.4e C/m^2"
      % (sigma / e / PER_CM2, sigma))
vt0 = threshold(no_charge)
print("threshold without oxide charge: %.4f V" % vt0)
print("full shift scale sigma/C_ox: %.4f V" % (sigma / c_ox))

# Sheets at several depths, and the image charge with both potentials clamped
print("sheet: distance from gate (nm), shift solved (V), shift formula (V)")
for x in np.array([0, 1, 2.5, 5, 7.5, 9, 10]) * NM:
    solved = threshold(sheet(x)) - vt0
    formula = -sigma * x / (eps_r * epsilon_0)
    assert abs(solved - formula) < 1e-8
    print("  %5.1f  %8.4f  %8.4f" % (x / NM, solved + 0.0, formula + 0.0))
print("clamped potentials: distance from gate (nm), channel share of image")
for x in np.array([1, 5, 9]) * NM:
    share = clamped_channel_share(x)
    assert abs(share - x / thickness) < 1e-8
    print("  %5.1f  %.4f" % (x / NM, share))

# Compensating charge on the gate after threshold has been restored
x_test = 7.5 * NM
shift_test = -sigma * x_test / (eps_r * epsilon_0)
cell_c = epsilon_0 * eps_r / h
phi_a = solve_device(vt0, no_charge)[0]
phi_b = solve_device(threshold(sheet(x_test)), sheet(x_test))[0]
gate_change = cell_c * ((phi_b[0] - phi_b[1]) - (phi_a[0] - phi_a[1]))
assert abs(gate_change / sigma + 1) < 1e-6
field_change = (phi_b - phi_a)[:-1] - (phi_b - phi_a)[1:]
beyond = int(round(x_test / h))
assert np.max(np.abs(field_change[beyond:])) / h < 1.0   # V/m
assert np.allclose(field_change[:beyond] / h,
                   -sigma / (eps_r * epsilon_0), rtol=1e-6)
print("gate charge change at restored threshold / sigma: %.4f"
      % (gate_change / sigma))
print("field change between gate and sheet: %.4f MV/cm"
      % (np.mean(field_change[:beyond]) / h / 1e8))

# Rigid shift of the whole density curve, weak to strong filling
densities = []
for vg in np.linspace(0, 2, 9):
    clean = solve_device(vg, no_charge)[1]
    charged = solve_device(vg + shift_test, sheet(x_test))[1]
    assert abs(charged / clean - 1) < 1e-7
    densities.append(clean)
print("rigid shift checked for densities %.1e to %.1e cm^-2"
      % (densities[0] / PER_CM2, densities[-1] / PER_CM2))

# The back gate moves the threshold but not the shift
strong_back = dict(cb=4 * epsilon_0 / (10 * NM), vb=-1.0)
vt_back = threshold(no_charge, **strong_back)
shift_back = threshold(sheet(x_test), **strong_back) - vt_back
assert abs(vt_back - vt0) > 0.1
assert abs(shift_back - shift_test) < 1e-8
print("back dielectric 10 nm, back gate -1 V: threshold %.4f V" % vt_back)
print("  shift for sheet at 7.5 nm: %.4f V" % shift_back)

# Distributed charge with the same total amount
decay = 2 * NM
norm = decay * (1 - np.exp(-thickness / decay))
profiles = {
    "uniform": lambda x: sigma / thickness,
    "exponential from gate": lambda x: sigma * np.exp(-x / decay) / norm,
    "exponential from channel":
        lambda x: sigma * np.exp(-(thickness - x) / decay) / norm,
}
print("exponential decay length: %.1f nm" % (decay / NM))
print("profile: mean distance from gate (nm), shift solved (V)")
for name, rho in profiles.items():
    lumps = np.array([rho(x) for x in x_nodes]) * h
    lumps[[0, -1]] /= 2
    solved = threshold(lumps) - vt0
    moment = quad(lambda y: y * rho(y * NM) * NM**2, 0, thickness / NM)[0]
    formula = -moment / (eps_r * epsilon_0)
    assert abs(solved / formula - 1) < 1e-4   # grid error of order h^2
    print("  %s: %.3f, %.4f" % (name, moment / sigma / NM, solved))

# A neutral pair of sheets: only the separation matters
pair_shifts = []
for lower in (1 * NM, 4 * NM):
    pair = sheet(lower + 5 * NM) + sheet(lower, -sigma)
    pair_shifts.append(threshold(pair) - vt0)
    assert abs(pair_shifts[-1] + sigma * 5 * NM / (eps_r * epsilon_0)) < 1e-8
print("neutral pair 5 nm apart, negative sheet at 1 nm: %.4f V"
      % pair_shifts[0])
print("neutral pair 5 nm apart, negative sheet at 4 nm: %.4f V"
      % pair_shifts[1])

# Two-layer dielectric
split = 8 * NM
eps_gate_side, eps_channel_side = 20.0, 4.0
layered = np.where(x_nodes[:-1] + h / 2 < split,
                   eps_gate_side, eps_channel_side)
vt_layered = threshold(no_charge, eps_cells=layered)


def inverse_capacitance(x):
    return (min(x, split) / eps_gate_side
            + max(x - split, 0) / eps_channel_side) / epsilon_0


print("two layers: 8 nm of permittivity %.0f at gate, 2 nm of %.0f at channel"
      % (eps_gate_side, eps_channel_side))
print("  distance from gate (nm), shift solved (V), weight s(x)/s(t), x/t")
for x in np.array([4, 8, 9, 10]) * NM:
    solved = threshold(sheet(x), eps_cells=layered) - vt_layered
    assert abs(solved + sigma * inverse_capacitance(x)) < 1e-8
    weight = inverse_capacitance(x) / inverse_capacitance(thickness)
    if x < thickness - h / 2:
        assert abs(clamped_channel_share(x, layered) - weight) < 1e-8
    print("  %5.1f  %8.4f  %.4f  %.4f"
          % (x / NM, solved, weight, x / thickness))

# Same charge, gate voltage held at the original threshold
near_gate = solve_device(vt0, sheet(1 * NM))[1]
near_channel = solve_device(vt0, sheet(9 * NM))[1]
assert near_channel > near_gate > n_threshold
print("gate held at %.4f V, sheet 1 nm from gate: n = %.3e cm^-2"
      % (vt0, near_gate / PER_CM2))
print("gate held at %.4f V, sheet 1 nm from channel: n = %.3e cm^-2"
      % (vt0, near_channel / PER_CM2))

# Different charges that produce one and the same shift
target = -0.1
print("charge needed for a shift of %.1f V: distance (nm), density (cm^-2)"
      % target)
for x in np.array([1, 5, 10]) * NM:
    needed = -target * eps_r * epsilon_0 / x
    assert abs(threshold(sheet(x, needed)) - vt0 - target) < 1e-8
    print("  %5.1f  %.3e" % (x / NM, needed / e / PER_CM2))

print("tests ok")
```

Running it gives:

```
dielectric thickness: 10.0 nm, relative permittivity: 10.0
dielectric capacitance C_ox: 0.8854 uF/cm^2
back dielectric: 100 nm, relative permittivity 4.0, back gate 0 V
temperature: 300 K, mass: 0.50 m_e, degeneracy: 4
band edge above Fermi level at zero potential: 0.50 eV
threshold density n_T: 1.00e+11 cm^-2
added charge: 1.00e+12 elementary charges per cm^2 = 1.6022e-03 C/m^2
threshold without oxide charge: 0.4123 V
full shift scale sigma/C_ox: 0.1810 V
sheet: distance from gate (nm), shift solved (V), shift formula (V)
    0.0    0.0000    0.0000
    1.0   -0.0181   -0.0181
    2.5   -0.0452   -0.0452
    5.0   -0.0905   -0.0905
    7.5   -0.1357   -0.1357
    9.0   -0.1629   -0.1629
   10.0   -0.1810   -0.1810
clamped potentials: distance from gate (nm), channel share of image
    1.0  0.1000
    5.0  0.5000
    9.0  0.9000
gate charge change at restored threshold / sigma: -1.0000
field change between gate and sheet: -0.1810 MV/cm
rigid shift checked for densities 4.3e+04 to 8.2e+12 cm^-2
back dielectric 10 nm, back gate -1 V: threshold 0.9488 V
  shift for sheet at 7.5 nm: -0.1357 V
exponential decay length: 2.0 nm
profile: mean distance from gate (nm), shift solved (V)
  uniform: 5.000, -0.0905
  exponential from gate: 1.932, -0.0350
  exponential from channel: 8.068, -0.1460
neutral pair 5 nm apart, negative sheet at 1 nm: -0.0905 V
neutral pair 5 nm apart, negative sheet at 4 nm: -0.0905 V
two layers: 8 nm of permittivity 20 at gate, 2 nm of 4 at channel
  distance from gate (nm), shift solved (V), weight s(x)/s(t), x/t
    4.0   -0.0362  0.2222  0.4000
    8.0   -0.0724  0.4444  0.8000
    9.0   -0.1176  0.7222  0.9000
   10.0   -0.1629  1.0000  1.0000
gate held at 0.4123 V, sheet 1 nm from gate: n = 1.447e+11 cm^-2
gate held at 0.4123 V, sheet 1 nm from channel: n = 7.055e+11 cm^-2
charge needed for a shift of -0.1 V: distance (nm), density (cm^-2)
    1.0  5.526e+12
    5.0  1.105e+12
   10.0  5.526e+11
tests ok
```
